# Convergence of Diffuse Re-emission Sweeps Between Surface Facets

## A trench and four errors

A long trench is 200 nm wide and 1000 nm deep. One tenth of the particles striking its surface stick, and the rest are re-emitted. Describe it by three facets, two walls and a bottom, and find the fluxes by repeatedly inserting the latest estimate into the flux balance. In units of the flux entering the mouth, the largest error is successively 0.4095, 0.3350, 0.2741 and 0.2242. Each is 0.818 times the one before.

Why is the shrinkage so regular, and why is the ratio below 0.9, the fraction re-emitted? Sticking removes a fraction of every error, and geometry cannot amplify what is left, so the ratio cannot exceed 0.9. Escape through the mouth lowers it further. The regularity arises because an error that is equal on both walls has only two patterns, one of which dies almost at once, and the error of the direct fluxes used as the start is already almost exactly the other, slowly decaying one. A finer mesh has many slow patterns and settles later.

## The flux balance

Let facet $i$ have area $A_i$ and receive $\Gamma_i$ particles per area and time, taken as uniform over the facet. A fraction $s$ sticks, with $0<s\le1$ the same everywhere. The remainder leaves at once, with directions distributed by the cosine law and no memory of the arrival. Particles do not collide in the gas.

The cosine law sends the fraction $\cosθ_i\,d\Omega/\pi$ into the solid angle $d\Omega$. The factor $1/\pi$ normalizes it, since $\int\cosθ\,d\Omega=\pi$ over a hemisphere. An element $dA_j$ at distance $r$ fills $d\Omega=\cosθ_j\,dA_j/r^2$. Averaging over the emitting facet gives the view factor, the fraction leaving $i$ that strikes $j$ first:

$$F_{ij}=\frac1{A_i}\int_{A_i}\!\int_{A_j}\frac{\cosθ_i\cosθ_j}{\pi r^2}\,V\,dA_j\,dA_i .$$

Here $V=1$ if the line of sight is free and $V=0$ if it is blocked. The double integral is unchanged when $i$ and $j$ are exchanged, so

$$A_iF_{ij}=A_jF_{ji}.$$

Facet $j$ emits $(1-s)A_j\Gamma_j$ particles per time, and a fraction $F_{ji}$ of them reaches $i$. Dividing the arrivals by $A_i$ and using reciprocity,

$$\frac1{A_i}\sum_jF_{ji}(1-s)A_j\Gamma_j=(1-s)\sum_jF_{ij}\Gamma_j .$$

With $D_i$ the flux arriving directly from outside, the steady balance is

$$\Gamma_i=D_i+(1-s)\sum_jF_{ij}\Gamma_j. \tag{1}$$

The sum runs along a row of $F$, although the particles travel from $j$ to $i$. Reciprocity has made this exchange.

## Why a row sums to at most one

Follow every direction in which facet $i$ emits. Each path strikes one first facet or leaves through the mouth. These outcomes exclude one another and exhaust the emission, hence

$$\sum_jF_{ij}=1-F_{i,\rm open}\le1 ,\qquad F_{ij}\ge0. \tag{2}$$

The argument needs no convex shape, provided that $V$ is kept.

If the gas outside supplies a uniform flux $\Gamma_0$ with cosine-distributed directions across the mouth, the mouth acts as one more emitting facet. Reciprocity then gives $D_i=\Gamma_0F_{i,\rm open}$.

## The error bound

One sweep computes all new fluxes from the old ones:

$$\Gamma_i^{(k+1)}=D_i+(1-s)\sum_jF_{ij}\Gamma_j^{(k)}.$$

Let $e_i^{(k)}=\Gamma_i^{(k)}-\Gamma_i$, where $\Gamma$ solves (1). Subtracting (1) cancels $D_i$:

$$e_i^{(k+1)}=(1-s)\sum_jF_{ij}e_j^{(k)}.$$

Write $\|e\|=\max_i|e_i|$. The triangle inequality, the non-negative view factors and (2) give, in that order,

$$|e_i^{(k+1)}|\le(1-s)\sum_jF_{ij}|e_j^{(k)}|
\le(1-s)\|e^{(k)}\|\sum_jF_{ij}\le(1-s)\|e^{(k)}\|.$$

This holds for every $i$, including the one with the largest error. Therefore

$$\boxed{\|e^{(k+1)}\|\le(1-s)\|e^{(k)}\|} \tag{3}$$

The error is multiplied by at most $1-s$. For $s=0.1$ it falls by at least 10% per sweep, not to 10%.

The same inequality shows that (1) has one solution. The difference $h$ of two solutions would obey $h=(1-s)Fh$, so $\|h\|\le(1-s)\|h\|$, which forces $h=0$. A square linear system whose homogeneous form has only the zero solution is solvable for every $D$.

A similar bound holds for the total error in arrivals per time. Summing with areas and using reciprocity,

$$\sum_iA_i|e_i^{(k+1)}|\le(1-s)\sum_jA_j|e_j^{(k)}|\sum_iF_{ji}
\le(1-s)\sum_jA_j|e_j^{(k)}|.$$

## View factors of a long trench

For a long trench the integral along its length can be done first. Let $\rho$ be the distance between two points in the cross-section, $z$ their separation along the trench, and $c_i,c_j$ the cosines measured in the cross-section. Then $r^2=\rho^2+z^2$ and $\cosθ_i=c_i\rho/r$, likewise for $j$. With $z=\rho\tan t$,

$$\int_{-\infty}^{\infty}\frac{c_ic_j\rho^2}{\pi(\rho^2+z^2)^2}dz
=\frac{c_ic_j}{\pi\rho}\int_{-\pi/2}^{\pi/2}\cos^2t\,dt=\frac{c_ic_j}{2\rho}.$$

To integrate this over two straight facets, traverse the outline with the gas on the left. Let $u$ and $v$ be arc lengths on $i$ and $j$, $\mathbf t_i,\mathbf t_j$ the unit tangents, and $\hat{\mathbf e}$ the unit vector from the point on $i$ to that on $j$. Moving the second point gives $\partial\rho/\partial v=\hat{\mathbf e}\cdot\mathbf t_j$. Moving the first turns $\hat{\mathbf e}$:

$$\frac{\partial^2\rho}{\partial u\,\partial v}
=-\frac{\mathbf t_i\cdot\mathbf t_j-(\hat{\mathbf e}\cdot\mathbf t_i)(\hat{\mathbf e}\cdot\mathbf t_j)}{\rho}
=-\frac{(\mathbf m\cdot\mathbf t_i)(\mathbf m\cdot\mathbf t_j)}{\rho},$$

where $\mathbf m$ is $\hat{\mathbf e}$ turned left by 90°. The normals into the gas are the tangents turned left by 90°, so $\mathbf m\cdot\mathbf t_i=-\hat{\mathbf e}\cdot\mathbf n_i=-c_i$. At the receiving end $c_j=-\hat{\mathbf e}\cdot\mathbf n_j$, so $\mathbf m\cdot\mathbf t_j=+c_j$. The mixed derivative is thus $+c_ic_j/\rho$, twice the kernel. Integrating it leaves end-point distances:

$$F_{ij}=\frac{\rho_{\rm start,start}+\rho_{\rm end,end}-\rho_{\rm start,end}-\rho_{\rm end,start}}{2L_i}, \tag{4}$$

with $L_i$ the facet length. This is the crossed-string formula. It applies here because no line of sight in a rectangular trench is blocked.

## The three-facet trench by hand

The diagonal is $\sqrt{200^2+1000^2}=1019.80$ nm. Equation (4) gives

$$F_{b\to w}=\frac{200+1000-1019.80}{2\times200}=0.4505,$$

$$F_{w\to w}=\frac{2(1019.80-200)}{2\times1000}=0.8198,$$

and reciprocity gives $F_{w\to b}=0.4505\times200/1000=0.0901$. Direct quadrature of the planar kernel reproduces the first two to five decimals.

The row sums are $0.8198+0.0901=0.9099$ for a wall and $2\times0.4505=0.9010$ for the bottom. What is missing from one escapes, so the direct fluxes are $D_w=0.0901$ and $D_b=0.0990$ in units of $\Gamma_0$.

The walls are equivalent and share one flux $W$; the bottom has $B$:

$$W=0.0901+0.9(0.8198W+0.0901B),$$
$$B=0.0990+0.9(0.9010W).$$

The solution is $W=0.4996$, $B=0.5041$. Starting from the direct fluxes, the first sweep gives

$$W^{(1)}=0.0901+0.9(0.0739+0.0089)=0.1646,$$
$$B^{(1)}=0.0990+0.9\times0.9010\times0.0901=0.1721.$$

The larger error is again that of the wall, $0.4996-0.1646=0.3350$.

The settled ratio follows from the eigenvalues $\lambda$ of the symmetric two-variable problem:

$$\lambda^2-0.8198\lambda-0.0901\times0.9010=0 .$$

The larger root is $\lambda=0.909$, and $0.9\times0.909=0.818$. This is the ratio in the opening figures. The factor 0.9 is survival against sticking; the factor 0.909 is what remains after losses through the mouth. In the corresponding pattern the bottom error is $0.9010/0.909=0.991$ times the wall error. The starting errors, 0.4051 and 0.4095, have the ratio 0.989, so they nearly match this pattern already. This is why the ratio is regular from the start. The other root is $-0.089$, and its small part of the error shrinks to 8% of its size in one sweep.

Unequal errors on the two walls would add a third pattern, with eigenvalue $-0.8198$. It shrinks only to 74% per sweep and could disturb the ratio for many sweeps. Starting with equal walls excludes it.

## When the bound is reached

Put a lid on the trench that re-emits like the other surfaces. Nothing escapes, every row sum is one, and a uniform error $c$ becomes $(1-s)c$ on every facet. Equality holds in (3), so no smaller factor can serve all geometries. For the closed trench with $s=0.1$ the computed ratio is 0.90000.

In the open trench the largest error, starting from a uniform one, is multiplied in one sweep by $1-s$ times the largest row sum. Divide the outline into 220 facets of 10 nm. For a wall point at depth $t$ in a trench of width $w$, the planar cosine law gives the escaping fraction $\tfrac12(1-t/\sqrt{t^2+w^2})$. It is smallest on the lowest wall facet, about 0.0098. The largest row sum is therefore 0.9902, and a uniform error has the ratio $0.9\times0.9902=0.8912$.

Random starting errors were also followed for five sweeps each, at $s=0.01$, 0.1, 0.5 and 0.9. No sweep exceeded $1-s$.

The late decay is faster still. By reciprocity the matrix $\sqrt{A_i/A_j}\,F_{ij}$ is symmetric. It has the same eigenvalues as $F$, so these are real and there is a full set of eigenvectors $v_m$. Hence

$$e^{(k)}=\sum_ma_m[(1-s)\lambda_m]^kv_m .$$

When one eigenvalue has the largest magnitude and its coefficient is not zero, the late ratio is $(1-s)\rho(F)$, where $\rho(F)=\max_m|\lambda_m|$ is the spectral radius. Here $\rho(F)=0.9374$, which predicts 0.8437. The measured ratio at sweep 150 is also 0.8437.

## How many sweeps

Start from $\Gamma^{(0)}=D$. All terms in a sweep are non-negative, so all iterates are too. If every old flux is at most $\Gamma_0$, then

$$\Gamma_i^{(k+1)}\le\Gamma_0\Bigl(F_{i,\rm open}+\sum_jF_{ij}\Bigr)=\Gamma_0 .$$

The limit therefore obeys $0\le\Gamma_i\le\Gamma_0$. The initial error is $\Gamma-D=(1-s)F\Gamma$ in magnitude, at most $(1-s)\Gamma_0$, and (3) gives

$$\|e^{(k)}\|\le(1-s)^{k+1}\Gamma_0 .$$

For an error of $10^{-3}\Gamma_0$ at $s=0.1$ this requires $k+1\ge\ln(10^{-3})/\ln0.9=65.6$, hence 65 sweeps. The fine mesh needs 36. The guarantee knows the sticking but not the escape.

Each sweep has a physical meaning. Repeated insertion gives

$$\Gamma^{(k)}=\sum_{m=0}^{k}[(1-s)F]^mD ,$$

the flux of particles that have been re-emitted at most $k$ times. The error is the contribution of longer histories.

In a calculation the exact solution is unknown, and one watches the last change $\Delta=\Gamma^{(k)}-\Gamma^{(k-1)}$. Since $e^{(k-1)}=e^{(k)}-\Delta$,

$$\|e^{(k)}\|\le(1-s)\|e^{(k-1)}\|\le(1-s)\bigl(\|e^{(k)}\|+\|\Delta\|\bigr).$$

Collecting $\|e^{(k)}\|$ on the left gives

$$\|e^{(k)}\|\le\frac{1-s}{s}\|\Delta\| .$$

At sweep 20 the last change is 0.00248, the true error 0.0134 and the bound $9\times0.00248=0.0223$. The error is over five times the last change. A tolerance on the change alone would be misleading here. At small $s$ the bound grows as $1/s$. In the open trench escape limits the actual discrepancy: as $s\to0$, the late ratio of error to last change approaches only about 15.

## Limits and variants

For $s=1$ nothing is re-emitted and one sweep is enough. For $s\to0$, (3) gives no decay. The open trench still converges, because its spectral radius is below one: particles eventually escape. At $s=0$ the solution is $\Gamma_i=\Gamma_0$ everywhere, as (2) confirms on insertion.

New values may be used as soon as they are available, which is the Gauss–Seidel sweep. Let $E$ be the largest old error. The first updated facet has an error of at most $(1-s)E$. If this is true of all facets updated so far, every error entering the next update is at most $E$, so its result is again at most $(1-s)E$. The one-sweep bound survives. In the example, with the facets updated in order along the outline, 19 such sweeps replace the 36.

If sticking varies, $(1-s_j)$ stands inside the sum in (1), and the factor becomes $1-s_{\min}$. With $s=0.05$ on the walls and 0.1 on the bottom, a uniform error has the ratio 0.929. This violates 0.9 but respects 0.95.

## How numerical view factors lose the guarantee

The proof uses the row sums of the matrix in the computer. Suppose (4) is replaced by the kernel at facet midpoints times the receiving length. For two equal facets of length $h$ meeting at a right angle, the midpoints are $h/\sqrt2$ apart and both cosines are $1/\sqrt2$. The estimate is

$$\frac{(1/2)h}{2h/\sqrt2}=0.354,\qquad\text{against}\qquad\frac{2h-\sqrt2h}{2h}=0.293$$

from (4). The excess of 0.061 exceeds the fraction 0.0098 that escapes from the lowest wall facet. The other facets add a further 0.007, so the largest row sum becomes $0.990+0.061+0.007=1.058$, and a uniform error has the ratio $0.9\times1.058=0.952$. Halving the facets leaves this row sum unchanged, because the corner looks the same at every scale. At $s=0.1$ the iteration still contracts, but (3) is false. At $s=0.05$ a uniform error grows by the factor 1.005 in the first sweep, although the spectral radius, 0.940, still ensures convergence.

Ignoring shadows is worse. Let a plate of width 10 face two parallel plates of equal width at distances 1 and 2, in any common unit. If the nearer plate is not allowed to hide the farther one, the row sum is

$$\frac{\sqrt{101}-1}{10}+\frac{\sqrt{104}-2}{10}=1.72 .$$

At $s=0.1$ the one-sweep bound is then 1.55, which guarantees nothing. Actual divergence requires $(1-s)\rho(F)>1$. If the three facing surfaces are the only ones, this happens here: $\rho(F)=\sqrt{0.905^2+0.820^2}=1.221$, and $0.9\times1.221=1.099$. A useful check is to compute $F_{i,\rm open}$ separately and compare each row sum with $1-F_{i,\rm open}$.

## Iteration error is not mesh error

On the fine mesh the mean bottom flux is 0.381; halving the facets changes it by 0.005%. The three-facet value, 0.504, is 32% higher, even when its equations are solved completely. Bound (3) measures the distance to the solution of the chosen discrete equations, and cannot reveal this discrepancy.

Its origin can be read from the bottom balance. In both cases 0.099 arrives directly. The fine mesh leaves 0.282 for re-emission, which corresponds to a view-weighted wall flux of $0.282/(0.9\times0.901)=0.348$. The coarse mesh assigns 0.500 to the whole wall. On the fine mesh the wall flux falls from 0.77 on the topmost facet (0.78 with facets four times smaller) to 0.39 at mid-depth, and one facet cannot represent this fall.

Tracing individual particles with three-dimensional cosine emission gives a bottom flux of $0.3791\pm0.0010$ (one standard error). The facet value 0.3815 lies 2.4 standard errors higher, a difference of 0.6%. On the lower half of the walls the values are $0.3390\pm0.0008$ and 0.3399. This run supports the balance at the percent level. A longer one, with 3.6 million particles, gives $0.3819\pm0.0004$ and $0.3402\pm0.0003$, each within one standard error of the facet value, so the gap on the bottom was a fluctuation.

## An indium oxide deposition

For scale, consider low-pressure deposition of In$_2$O$_3$ from trimethylindium with ample oxidant. Take 600 K, a precursor pressure of $10^{-5}$ Torr and a total pressure of $10^{-2}$ Torr. These are rough process values, and $s=0.1$ is a model choice.

Kinetic theory gives $\Gamma_0=p/\sqrt{2\pi mk_BT}=1.13\times10^{15}$ cm$^{-2}$ s$^{-1}$, or 11.3 nm$^{-2}$ s$^{-1}$, with $p$ the precursor pressure just above the wafer, which consumption at the surface can lower below the reactor value, and $m$ its molecular mass. A rough oxide density of 7.2 g/cm$^3$ assigns 0.0320 nm$^3$ to each indium atom. If every stuck molecule delivers one indium atom, the flat top grows at

$$0.1\times11.3\times0.0320\times60=2.2\ \text{nm/min},$$

and the bottom at 0.381 times the unrounded rate, 0.83 nm/min.

Gas collisions are negligible inside the trench: for a rough molecular diameter of 0.6 nm the single-gas mean free path is 3.9 mm, and the depth is $2.6\times10^{-4}$ of it. For the heavy precursor in a lighter gas such as O$_2$ the same diameter gives about 2 mm, which leaves the conclusion unchanged. A flight over the depth takes about 4 ns, against 28 s to grow 1 nm on top, so the profile is nearly fixed during flight. It is not fixed during the whole deposition. A 10 nm film on each wall, taken as uniform and at unchanged depth and sticking, lowers the bottom flux by 9.8%.

Constant, uniform sticking is itself open to doubt. Reactive sticking depends on temperature and surface state, and can lie well below 0.1. Halving it on the walls alone raises the bottom flux by 38%, to 0.526. This change far exceeds the iteration error of $10^{-3}\Gamma_0$ considered above.

## Computed results

```
trench width, depth (nm): 200.0 1000.0  sticking s: 0.1
THREE FACETS (wall, bottom, wall); flux unit: mouth flux
F bottom->one wall: 0.45049  quadrature 0.45049
F wall->wall: 0.81980  quadrature 0.81980
F wall->bottom: 0.09010
row sums wall, bottom: 0.90990 0.90098
direct flux wall, bottom: 0.09010 0.09902
solved flux wall, bottom: 0.49957 0.50411
sweep 0: wall 0.09010 bottom 0.09902 max error 0.40947
sweep 1: wall 0.16460 bottom 0.17208 max error 0.33497 ratio 0.8180
sweep 2: wall 0.22550 bottom 0.23249 max error 0.27407 ratio 0.8182
sweep 3: wall 0.27533 bottom 0.28187 max error 0.22424 ratio 0.8182
FINE MESH: facets 220  facet length (nm): 10.0
row sums, smallest and largest: 0.51249 0.99020
flux at top of wall: 0.77124
flux at wall mid-depth: 0.38855
mean flux on bottom: 0.38147
same, facets halved: 0.38146 shift 0.0048 %
entering particles that stick, escape: 0.4794 0.5206
traced particles, bottom: 0.37914 +- 0.00098
lower half of walls: facets 0.33991 traced 0.33898 +- 0.00084
LARGEST ERROR RATIO IN ONE SWEEP (random and uniform starts)
s = 0.01: largest ratio 0.98029  bound 0.99000
s = 0.1: largest ratio 0.89118  bound 0.90000
s = 0.5: largest ratio 0.49510  bound 0.50000
s = 0.9: largest ratio 0.09902  bound 0.10000
closed cavity, uniform error, s = 0.1: ratio 0.90000
HISTORY from the direct flux, s = 0.1
sweep 0: max error 0.414484 a-priori bound 0.900000
sweep 1: max error 0.315265 a-priori bound 0.810000
sweep 5: max error 0.161911 a-priori bound 0.531441
sweep 10: max error 0.072460 a-priori bound 0.313811
sweep 20: max error 0.013406 a-priori bound 0.109419
sweep 20: last change 0.002481 error bound from it 0.022326
spectral radius of F: 0.93742
late ratio: 0.84366  (1-s)*radius: 0.84368
sweeps to error 0.001: 36, guaranteed by 65
same with new values used at once: 19
BROKEN ROW SUMS
midpoint rule: row sum 1.05785 error ratio 0.95207
shadowing ignored (width 10, gaps 1 and 2): row sum 1.72479
In2O3 EXAMPLE, rough inputs: T (K) 600.0  density (g/cm3) 7.2
precursor, total pressure (Torr): 1e-05 0.01  diameter (nm): 0.6
mouth flux (1/cm2 s): 1.134e+15
volume per In atom (nm3): 0.03202
growth rate flat top, trench bottom (nm/min): 2.178 0.831
mean free path (mm): 3.88  depth/path: 2.6e-04
flight over depth (ns): 3.55  time for 1 nm on top (s): 27.5
10 nm film on each wall: bottom flux 0.34413 change -9.8 %
wall sticking halved: bottom flux 0.52587 change 37.9 %
its uniform-error ratio 0.92862 bound 0.95000
```
